# Exciton binding energy as an error in the Schottky-Mott electron barrier: a numerical check

```python
# Result under test: using the first exciton line E_opt in place of the
# fundamental gap E_g gives affinity I-E_opt = A+E_b, hence an ideal electron
# barrier W-(I-E_opt) that is too low by the exciton binding energy E_b.
# For an indirect gap the error is E_b-Delta, Delta = direct gap - E_g.
# I: ionization energy, A: electron affinity, W: metal work function.
# Model: ring of sites, one valence and one conduction orbital per site,
# spinless electrons, hoppings t_v and t_c, on-site interband repulsion U.
# Energies in eV, lengths in nm, force on the electron in eV/nm.
import numpy as np
from itertools import combinations
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import airy


def move_electron(state, target, source):
    """Apply a_target^dagger a_source; return new state and fermion sign."""
    if not (state >> source) & 1:
        return None, 0
    sign = (-1) ** bin(state & ((1 << source) - 1)).count("1")
    state ^= 1 << source
    if (state >> target) & 1:
        return None, 0
    sign *= (-1) ** bin(state & ((1 << target) - 1)).count("1")
    return state | (1 << target), sign


def diagonalize(sites, electrons, t_c, t_v, e_c, e_v, U):
    basis = [sum(1 << p for p in occ)
             for occ in combinations(range(2 * sites), electrons)]
    index = {s: n for n, s in enumerate(basis)}
    H = np.zeros((len(basis), len(basis)))
    for n, s in enumerate(basis):
        for i in range(sites):
            n_v, n_c = (s >> i) & 1, (s >> (i + sites)) & 1
            H[n, n] += e_v * n_v + e_c * n_c + U * n_v * n_c
            j = (i + 1) % sites
            for p, q, amp in ((i, j, t_v), (j, i, t_v),
                              (i + sites, j + sites, -t_c),
                              (j + sites, i + sites, -t_c)):
                new, sign = move_electron(s, p, q)
                if sign:
                    H[index[new], n] += amp * sign
    energies, vectors = np.linalg.eigh(H)
    return energies, vectors, basis, index


def total_energy_levels(sites, t_c, t_v, e_c, e_v, U):
    """I, A, first bright line, lowest neutral excitation from total energies."""
    pars = (t_c, t_v, e_c, e_v, U)
    fewer = diagonalize(sites, sites - 1, *pars)[0][0]
    more = diagonalize(sites, sites + 1, *pars)[0][0]
    en, vec, basis, index = diagonalize(sites, sites, *pars)
    excited = np.zeros(len(basis))
    for n, s in enumerate(basis):
        for i in range(sites):
            new, sign = move_electron(s, i + sites, i)
            if sign:
                excited[index[new]] += sign * vec[n, 0]
    weight = (vec.T @ excited) ** 2
    bright = next(k for k in range(1, len(en)) if weight[k] > 1e-6)
    return fewer - en[0], en[0] - more, en[bright] - en[0], en[1] - en[0]


def pair_binding_ring(sites, T, U):
    """Binding energy from the relative motion of one electron-hole pair."""
    h = np.zeros((sites, sites))
    for i in range(sites):
        h[i, (i + 1) % sites] -= T
        h[(i + 1) % sites, i] -= T
    h[0, 0] = -U
    return -2 * T - np.linalg.eigvalsh(h)[0]


def pair_binding_formula(T, U):
    return np.sqrt(U**2 + 4 * T**2) - 2 * T


# Round model parameters in the rough regime of Yb on CaF2
W = 2.6
t_c, t_v, U = 0.5, 0.1, 1.8
e_c, e_v = -0.9, -12.2
sites = 6
spacing = 0.39
eps_opt, eps_static, phonon = 2.0, 7.0, 0.06
force, film, temperature = 0.3, 10.0, 300.0

# Direct gap: barrier error from total energies against the pair problem
I, A, line_ring, lowest = total_energy_levels(sites, t_c, t_v, e_c, e_v, U)
gap = I - A
error_ring = (W - A) - (W - (I - line_ring))
T = t_c + t_v
E_b = pair_binding_formula(T, U)
assert abs(line_ring - lowest) < 1e-8
assert abs(error_ring - pair_binding_ring(sites, T, U)) < 1e-8
assert abs(pair_binding_ring(200, T, U) - E_b) < 1e-9
assert abs(error_ring - E_b) < 5e-3  # finite ring of six sites

# Same gap without electron-hole attraction: the error must vanish
I0, A0, line0, _ = total_energy_levels(sites, t_c, t_v, e_c + U, e_v, 0.0)
error_free = I0 - line0 - A0
assert abs((I0 - A0) - gap) < 1e-8 and abs(error_free) < 1e-8

# Indirect gap: valence maximum at the zone edge
I1, A1, line1, dark1 = total_energy_levels(sites, t_c, -t_v, e_c, e_v, U)
error_indirect = I1 - line1 - A1
Delta = 4 * t_v
E_b_direct = pair_binding_formula(t_c - t_v, U)
assert dark1 < line1 - 0.05
assert abs(error_indirect - (E_b_direct - Delta)) < 1e-3  # finite ring

# Worked example, long-chain limit
E_opt = gap - E_b
A_opt = I - E_opt
barrier, barrier_opt = W - A, W - A_opt
hole_barrier = I - W

# Tunnelling through the triangular barrier
h2_2m0 = const.hbar**2 / (2 * const.m_e) / const.e * 1e18
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9
mass = h2_2m0 / (t_c * spacing**2)
hole_mass = h2_2m0 / (t_v * spacing**2)
h2_2m = h2_2m0 / mass


def exponent(phi):
    return 4 / 3 * phi**1.5 / (np.sqrt(h2_2m) * force)


def exact_log_transmission(phi, kinetic):
    theta = (h2_2m * force**2) ** (1 / 3)
    ai, aip, bi, bip = airy(phi / theta)
    k, g = np.sqrt(kinetic / h2_2m), force / theta
    psi, slope = bi + 1j * ai, -g * (bip + 1j * aip)
    t = 2j * k / (1j * k * psi + slope)
    return np.log(abs(t) ** 2 * g / (np.pi * k))


for phi in (barrier, barrier_opt):
    kin = 3.0
    prefactor = 4 * np.sqrt(kin * phi) / (kin + phi)
    exact = exact_log_transmission(phi, kin)
    assert abs(exact - np.log(prefactor) + exponent(phi)) < 0.02

B, B_opt = exponent(barrier), exponent(barrier_opt)
kT = const.k * temperature / const.e
assert barrier / force < film


# Effects left out of the ideal barrier and of the parabolic exponent
def image_exponent(phi):
    c = coulomb / (4 * eps_opt)
    root = np.sqrt(phi**2 - 4 * force * c)
    x1, x2 = (phi - root) / (2 * force), (phi + root) / (2 * force)
    return 2 * quad(lambda x: np.sqrt(max(phi - force * x - c / x, 0)
                                      / h2_2m), x1, x2, limit=200)[0]


def lattice_exponent(phi):
    return 2 / (spacing * force) * quad(
        lambda u: np.arccosh(1 + u / (2 * t_c)), 0, phi)[0]


image_lowering = np.sqrt(coulomb * force / eps_opt)
x = np.linspace(0.05, 5, 200001)
top = np.max(-force * x - coulomb / (4 * eps_opt * x))
assert abs(top + image_lowering) < 1e-6
slope_S = 1 / (1 + 0.1 * (eps_opt - 1) ** 2)
dipole_shift = (1 - slope_S) * ((I + A) / 2 - W)
ionic = 1 / eps_opt - 1 / eps_static
polaron_radius = np.sqrt(h2_2m / phonon)
alpha = coulomb * ionic / (2 * polaron_radius * phonon)
polaron = alpha * phonon
second_order = coulomb * phonon * ionic / np.pi * quad(
    lambda q: 1 / (phonon + h2_2m * q**2), 0, np.inf)[0]
assert abs(second_order - polaron) < 1e-6

ln10 = np.log(10)
print(f"input work function W = {W:.2f} eV")
print(f"input hoppings t_c, t_v = {t_c:.2f}, {t_v:.2f} eV")
print(f"input interband repulsion U = {U:.2f} eV")
print(f"input site energies e_c, e_v = {e_c:.2f}, {e_v:.2f} eV")
print(f"input site spacing = {spacing:.2f} nm")
print(f"input optical, static permittivity = {eps_opt:.1f}, {eps_static:.1f}")
print(f"input phonon energy = {phonon:.3f} eV")
print(f"input field = {force * 10:.1f} MV/cm, film = {film:.1f} nm")
print(f"input temperature = {temperature:.0f} K, kT = {kT:.5f} eV")
print(f"ionization energy I = {I:.3f} eV")
print(f"true affinity A = {A:.3f} eV")
print(f"fundamental gap = {gap:.3f} eV")
print(f"relative hopping T = {T:.3f} eV")
print(f"exciton binding, long chain = {E_b:.4f} eV")
print(f"barrier error, six-site many-electron ring = {error_ring:.4f} eV")
print(f"ring-size shift = {error_ring - E_b:.4f} eV")
print(f"error with attraction removed = {abs(error_free):.1e} eV")
print(f"optical gap, long chain = {E_opt:.3f} eV")
print(f"apparent affinity = {A_opt:.3f} eV")
print(f"true electron barrier = {barrier:.3f} eV")
print(f"apparent electron barrier = {barrier_opt:.3f} eV")
print(f"hole barrier = {hole_barrier:.3f} eV")
print(f"true barrier sum = {barrier + hole_barrier:.3f} eV")
print(f"apparent barrier sum = {barrier_opt + hole_barrier:.3f} eV")
print(f"indirect case: Delta = {Delta:.3f} eV")
print(f"indirect case: binding from direct gap = {E_b_direct:.4f} eV")
print(f"indirect case: predicted error = {E_b_direct - Delta:.4f} eV")
print(f"indirect case: ring error = {error_indirect:.4f} eV")
print(f"indirect case: ring bright line = {line1:.4f} eV")
print(f"indirect case: ring lowest dark state = {dark1:.4f} eV")
print(f"electron, hole mass = {mass:.3f}, {hole_mass:.3f} m0")
print(f"tunnel length, true barrier = {barrier / force:.2f} nm")
print(f"tunnel exponent, true = {B:.2f}, apparent = {B_opt:.2f}")
print(f"tunnel factor overestimated by {(B - B_opt) / ln10:.1f} decades")
print(f"thermal exponent, true = {barrier / kT:.1f}, "
      f"apparent = {barrier_opt / kT:.1f}")
print(f"thermal factor overestimated by {E_b / kT / ln10:.1f} decades")
print(f"image-force lowering = {image_lowering:.3f} eV")
Bi, Bi_opt = image_exponent(barrier), image_exponent(barrier_opt)
print(f"exponent with image force, true = {Bi:.2f}, apparent = {Bi_opt:.2f}")
print(f"tunnel error with image force = {(Bi - Bi_opt) / ln10:.1f} decades")
Bl, Bl_opt = lattice_exponent(barrier), lattice_exponent(barrier_opt)
print(f"exponent with chain band, true = {Bl:.2f}, apparent = {Bl_opt:.2f}")
print(f"tunnel error with chain band = {(Bl - Bl_opt) / ln10:.1f} decades")
print(f"interface slope parameter = {slope_S:.3f}")
print(f"interface-dipole barrier increase = {dipole_shift:.3f} eV")
print(f"polaron coupling = {alpha:.2f}, radius = {polaron_radius:.2f} nm")
print(f"polaron lowering of electron level = {polaron:.3f} eV")
print("tests ok")
```

It prints:

```
input work function W = 2.60 eV
input hoppings t_c, t_v = 0.50, 0.10 eV
input interband repulsion U = 1.80 eV
input site energies e_c, e_v = -0.90, -12.20 eV
input site spacing = 0.39 nm
input optical, static permittivity = 2.0, 7.0
input phonon energy = 0.060 eV
input field = 3.0 MV/cm, film = 10.0 nm
input temperature = 300 K, kT = 0.02585 eV
ionization energy I = 12.000 eV
true affinity A = 0.100 eV
fundamental gap = 11.900 eV
relative hopping T = 0.600 eV
exciton binding, long chain = 0.9633 eV
barrier error, six-site many-electron ring = 0.9656 eV
ring-size shift = 0.0023 eV
error with attraction removed = 7.8e-14 eV
optical gap, long chain = 10.937 eV
apparent affinity = 1.063 eV
true electron barrier = 2.500 eV
apparent electron barrier = 1.537 eV
hole barrier = 9.400 eV
true barrier sum = 11.900 eV
apparent barrier sum = 10.937 eV
indirect case: Delta = 0.400 eV
indirect case: binding from direct gap = 1.1698 eV
indirect case: predicted error = 0.7698 eV
indirect case: ring error = 0.7701 eV
indirect case: ring bright line = 11.1299 eV
indirect case: ring lowest dark state = 10.9344 eV
electron, hole mass = 0.501, 2.505 m0
tunnel length, true barrier = 8.33 nm
tunnel exponent, true = 63.71, apparent = 30.70
tunnel factor overestimated by 14.3 decades
thermal exponent, true = 96.7, apparent = 59.4
thermal factor overestimated by 16.2 decades
image-force lowering = 0.465 eV
exponent with image force, true = 60.18, apparent = 26.71
tunnel error with image force = 14.5 decades
exponent with chain band, true = 57.83, apparent = 28.78
tunnel error with chain band = 12.6 decades
interface slope parameter = 0.909
interface-dipole barrier increase = 0.314 eV
polaron coupling = 3.81, radius = 1.13 nm
polaron lowering of electron level = 0.228 eV
tests ok
```
